# The Hartree--Fock error for unpolarized hydrogen atoms and stretched H$_2$: test program

```python
# Fractional-spin hydrogen atom and stretched H2 in Hartree-Fock (HF).
# Units inside: length a0, energy Eh = e^2/(4 pi eps0 a0). Clamped protons.
# Claims under test, with phi = 1s, g = (1 + P.sigma)/2 the spin matrix, J = (phi phi|phi phi):
#   J = 5/8;  E_HF[g x |phi><phi|] = -1/2 + J det g  (error 5/32 at P = 0);
#   scaled orbital: zeta = 27/32, E = -729/2048; fully relaxed: E = E_HF(He)/8;
#   frozen RHF H2: E = -1 + 5/16 - 1/(2R) + O(S), S = <a|b>, a and b the 1s on each proton;
#   relaxed RHF H2: E = 2 E_frac - 1/(2R) - 2 alpha_He/R^4, alpha_He the coupled HF polarizability.
# j = <a|1/r_B|a>, k = <a|1/r_A|b>, K = (gu|gu).
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, expm
from pyscf import gto, ao2mo

a0 = 4*np.pi*sc.epsilon_0*sc.hbar**2/(sc.m_e*sc.e**2)
Eh = sc.e**2/(4*np.pi*sc.epsilon_0*a0)
assert abs(a0/sc.physical_constants['Bohr radius'][0] - 1) < 1e-8
assert abs(Eh/sc.physical_constants['Hartree energy'][0] - 1) < 1e-8
print(f"a0 = {a0:.6e} m, Eh = {Eh:.6e} J")

# ---- symbolic integrals over a scaled 1s orbital
r, s, z = sp.symbols('r s z', positive=True)
pr = lambda x: 4*z**3*x**2*sp.exp(-2*z*x)
pot = sp.integrate(pr(s), (s, 0, r))/r + sp.integrate(sp.expand(pr(s)/s), (s, r, sp.oo))
assert sp.simplify(pot.subs(z, 1) - (1/r - sp.exp(-2*r)*(1/r + 1))) == 0
J_z = sp.simplify(sp.integrate(sp.expand(sp.simplify(pr(r)*pot)), (r, 0, sp.oo)))
radial_orb = 2*z**sp.Rational(3, 2)*sp.exp(-z*r)
T_z = sp.integrate(sp.expand(sp.diff(radial_orb, r)**2*r**2/2), (r, 0, sp.oo))
V_z = -sp.integrate(sp.expand(pr(r)/r), (r, 0, sp.oo))
E_z = sp.expand(sp.simplify(T_z + V_z + J_z/4))
z_opt = sp.solve(sp.diff(E_z, z), z)[0]
J_sym, E_scaled = J_z.subs(z, 1), E_z.subs(z, z_opt)
assert J_sym == sp.Rational(5, 8) and z_opt == sp.Rational(27, 32)
assert E_scaled == -sp.Rational(729, 2048)
J_fourier = 2/np.pi*quad(lambda q: (1 + q*q/4)**-4, 0, np.inf)[0]
assert abs(J_fourier - float(J_sym)) < 1e-9
J = float(J_sym)
print(f"J symbolic = {J_sym} Eh, J by Fourier quadrature = {J_fourier:.8f} Eh")
print(f"unrelaxed error J/4 = {J_sym/4} = {J/4:.6f} Eh = {J/4*Eh:.5e} J")

# ---- Gaussian-basis tools
def build(atom, basis, spin):
    mol = gto.M(atom=atom, basis=basis, unit='Bohr', spin=spin, verbose=0)
    n = mol.nao
    eri = ao2mo.restore(1, mol.intor('int2e', aosym='s8'), n)
    return mol, mol.intor('int1e_ovlp'), mol.intor('int1e_kin') + mol.intor('int1e_nuc'), eri

def one_orbital_scf(S, h, eri, lam, T=None):
    """Minimise 2<h> + lam*(cc|cc) within the span of the columns of T."""
    n = len(S)
    T = np.eye(n) if T is None else T
    G = eri.reshape(n*n, n*n)
    St = T.T @ S @ T
    v = np.zeros((n, n))
    energy = 0.0
    for it in range(50):
        w, C = eigh(T.T @ (h + lam*v) @ T, St)
        c = T @ C[:, 0]
        c = c/np.sqrt(c @ S @ c)
        vnew = (G @ np.outer(c, c).ravel()).reshape(n, n)
        old, energy = energy, 2*c @ h @ c + lam*c @ vnew @ c
        v = vnew if it == 0 else 0.3*v + 0.7*vnew
    assert abs(energy - old) < 1e-10
    return energy, c @ (h + lam*vnew) @ c

def hf_functional(h, eri, D):
    """HF energy of a general spin-block density matrix D[sigma, tau, mu, nu]."""
    Dt = D[0, 0] + D[1, 1]
    e = np.sum(h*Dt) + 0.5*np.einsum('mnls,mn,ls->', eri, Dt, Dt)
    for x in range(2):
        for y in range(2):
            e -= 0.5*np.einsum('mlns,mn,ls->', eri, D[x, y], D[x, y].conj())
    return e.real

exps = 0.01*2.0**np.arange(24)
s_basis = [[0, [float(e), 1.0]] for e in exps]
_, S1, h1, eri1 = build('H 0 0 0', {'H': s_basis}, 1)
w1, C1 = eigh(h1, S1)
c1 = C1[:, 0]*np.sign(np.sum(S1 @ C1[:, 0]))
h1s = c1 @ h1 @ c1
J1s = np.einsum('mnls,m,n,l,s->', eri1, c1, c1, c1, c1, optimize=True)
assert abs(h1s + 0.5) < 1e-6 and abs(J1s - J) < 1e-5
print(f"24 s Gaussians: E(H) = {h1s:.7f} Eh, J = {J1s:.6f} Eh")

# ---- HF functional versus J det g and versus an explicit Fock-space Gaussian state
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
low = np.array([[0., 1.], [0., 0.]])
ann = [np.kron(low, np.eye(2)), np.kron(np.diag([1., -1.]), low)]
num = [x.T @ x for x in ann]
Ntot = num[0] + num[1]
Hfock = h1s*Ntot + J1s*num[0] @ num[1]
for P in [(0, 0, 0), (0, 0, .5), (.3, -.4, .6), (0, 0, 1), (1, 0, 0)]:
    P = np.array(P, float)
    g = 0.5*(np.eye(2) + np.einsum('i,iab->ab', P, pauli))
    e = hf_functional(h1, eri1, np.einsum('ab,m,n->abmn', g, c1, c1))
    assert abs(e - (-0.5 + J*(1 - P @ P)/4)) < 1e-5
    print(f"P = {P.tolist()}: E_HF - E(H) = {abs(e - h1s):.6f} Eh")
    if P @ P < 0.99:
        occ, U = np.linalg.eigh(g)
        M = U @ np.diag(np.log(1/occ - 1)) @ U.conj().T
        rho = expm(-sum(M[x, y]*ann[x].T @ ann[y] for x in range(2) for y in range(2)))
        rho = rho/np.trace(rho)
        g_back = np.array([[np.trace(rho @ ann[y].T @ ann[x]) for y in range(2)] for x in range(2)])
        assert np.allclose(g_back, g, atol=1e-12)
        assert abs(np.trace(rho @ Hfock).real - e) < 1e-9
        pairs = np.trace(rho @ Ntot @ (Ntot - np.eye(4))).real
        assert abs(pairs - 2*np.linalg.det(g).real) < 1e-12
        if P @ P == 0:
            d, nn = np.diag(rho).real, np.diag(Ntot)
            pn = [d[nn == m].sum() for m in range(3)]
            print(f"  weights of N=0,1,2: {pn[0]:.3f} {pn[1]:.3f} {pn[2]:.3f}; <N(N-1)> = {pairs:.3f}")
print(f"scaled: zeta = {z_opt} = {float(z_opt):.5f}, E = {E_scaled} = {float(E_scaled):.6f} Eh")
print(f"scaled error = {float(E_scaled) + 0.5:.6f} Eh")

# ---- fully relaxed atom on a radial grid versus helium in Gaussians
def radial(lam, dr):
    x = dr*np.arange(1, int(round(40/dr)) + 1)
    v = np.zeros_like(x)
    for it in range(50):
        w, u = eigh_tridiagonal(1/dr**2 - 1/x + lam*v, -0.5/dr**2*np.ones(len(x) - 1),
                                select='i', select_range=(0, 0))
        p = u[:, 0]**2/dr
        q = p/x
        vnew = dr*(np.cumsum(p) - p/2)/x + dr*(np.cumsum(q[::-1])[::-1] - q/2)
        change = np.max(np.abs(vnew - v))
        v = vnew if it == 0 else 0.3*v + 0.7*vnew
    assert change < 1e-8
    Jr = dr*np.sum(p*vnew)
    return np.array([w[0] - lam*Jr/2, w[0], Jr])
richardson = lambda lam: (4*radial(lam, 0.01) - radial(lam, 0.02))/3
E_H_grid = richardson(0.0)[0]
assert abs(E_H_grid + 0.5) < 1e-6
E_frac, eps_frac, J_frac = richardson(0.5)
_, S2, h2, eri2 = build('He 0 0 0', {'He': s_basis}, 0)
E_He, eps_He = one_orbital_scf(S2, h2, eri2, 1.0)
assert abs(E_frac - E_He/8) < 2e-6 and abs(eps_frac - eps_He/4) < 1e-5
assert -0.5 < E_frac < float(E_scaled) < -0.5 + J/4
print(f"grid: E(H) = {E_H_grid:.7f} Eh")
print(f"grid relaxed: E = {E_frac:.6f} Eh, eps = {eps_frac:.6f} Eh, J = {J_frac:.6f} Eh")
print(f"He RHF: E = {E_He:.6f} Eh, eps = {eps_He:.6f} Eh")
print(f"E(He)/8 = {E_He/8:.6f} Eh, eps(He)/4 = {eps_He/4:.6f} Eh")
print(f"relaxed error = {E_frac + 0.5:.6f} Eh = {(E_frac + 0.5)*Eh:.5e} J")
print(f"relaxation gain = {J/4 - E_frac - 0.5:.6f} Eh")

# ---- H2 with frozen 1s orbitals
frozen = [[0] + [[float(e), float(c)] for e, c in zip(exps, c1)]]
for R in (4.0, 6.0, 10.0, 20.0):
    mol, Sm, h, eri = build(f'H 0 0 0; H 0 0 {R}', {'H': frozen}, 0)
    S = Sm[0, 1]
    with mol.with_rinv_origin((0, 0, R)):
        j = mol.intor('int1e_rinv')[0, 0]
    with mol.with_rinv_origin((0, 0, 0)):
        k = mol.intor('int1e_rinv')[0, 1]
    aabb, aaab, abab = eri[0, 0, 1, 1], eri[0, 0, 0, 1], eri[0, 1, 0, 1]
    S_f = np.exp(-R)*(1 + R + R*R/3)
    j_f = 1/R - np.exp(-2*R)*(1 + 1/R)
    k_f = np.exp(-R)*(1 + R)
    aabb_f = 1/R - np.exp(-2*R)*(1/R + 11/8 + 3*R/4 + R*R/6)
    assert np.allclose([S, j, k, aabb], [S_f, j_f, k_f, aabb_f], rtol=0, atol=1e-5)
    assert aaab < S_f + 1e-7 and abab < S_f + 1e-7
    sw, sv = np.linalg.eigh(Sm)
    X = sv @ np.diag(sw**-0.5) @ sv.T          # Loewdin orbitals
    ho = X @ h @ X
    eo = np.einsum('mnls,mi,nj,lk,sp->ijkp', eri, X, X, X, X, optimize=True)
    H2e = np.kron(ho, np.eye(2)) + np.kron(np.eye(2), ho) + eo.transpose(0, 2, 1, 3).reshape(4, 4)
    gv, uv = np.array([1, 1])/np.sqrt(2), np.array([1, -1])/np.sqrt(2)
    B = np.array([np.kron(gv, gv), np.kron(uv, uv)]).T
    Hci = B.T @ H2e @ B + np.eye(2)/R
    E_rhf = Hci[0, 0]
    E_form = -1 - 2*(j_f + k_f)/(1 + S_f) + (J + aabb_f + 4*aaab + 2*abab)/(2*(1 + S_f)**2) + 1/R
    assert abs(E_rhf - E_form) < 2e-5
    limit = -1 + J/2 - 1/(2*R)
    tol = 3*S_f + 2e-6
    assert abs(E_rhf - limit) < tol
    K = Hci[0, 1]
    assert abs(K - (J - aabb_f)/(2*(1 - S_f**2))) < 2e-5
    wc, vc = np.linalg.eigh(Hci)
    assert abs(wc[0] + 1) < S_f + 2e-6
    Cm = (B @ vc[:, 0]).reshape(2, 2)
    ionic_ci = Cm[0, 0]**2 + Cm[1, 1]**2
    ionic_rhf = B[0, 0]**2 + B[3, 0]**2
    D = np.einsum('ab,mn->abmn', np.eye(2), Cm @ Cm.T)
    E_hf_ci = hf_functional(ho, eo, D) + 1/R
    assert abs(E_hf_ci - (-1 + J/2)) < tol
    E_u = h[0, 0] + h[1, 1] + aabb + 1/R
    assert abs(E_u + 1) < S_f**2 + 2e-6
    if R >= 10:
        assert ionic_ci < 1e-4 and abs(vc[0, 0]**2 - 0.5) < 1e-2
    print(f"frozen R = {R:g} a0: S = {S_f:.3e}, E_RHF = {E_rhf:.6f} Eh, limit form = {limit:.6f} Eh")
    if R == 10:
        print(f"  j = {j:.6f} Eh, k = {k:.6f} Eh, (aa|bb) = {aabb:.6f} Eh")
        print(f"  (aa|ab) = {aaab:.6f} Eh, (ab|ab) = {abab:.2e} Eh, K = {K:.6f} Eh")
        print(f"  H(gg,gg) = {Hci[0,0]:.6f} Eh, H(uu,uu) = {Hci[1,1]:.6f} Eh")
        print(f"  E_CI = {wc[0]:.6f} Eh, E(a up, b down) = {E_u:.6f} Eh")
        print(f"  occupations per spin g, u = {vc[0,0]**2:.5f}, {vc[1,0]**2:.5f}")
        print(f"  ionic weight RHF = {ionic_rhf:.3f}, CI = {ionic_ci:.2e}")
        print(f"  E_HF on CI density matrix = {E_hf_ci:.6f} Eh; -1 + J/2 = {-1 + J/2:.6f} Eh")
        print(f"  E_RHF - limit form = {E_rhf - limit:.6f} Eh, 1/(2R) = {1/(2*R):.6f} Eh")
        print(f"  E_RHF - E_CI = {E_rhf - wc[0]:.6f} Eh = {(E_rhf - wc[0])*Eh:.5e} J")
print(f"frozen H2 error at infinite R, J/2 = {J/2:.6f} Eh = {J/2*Eh:.5e} J")

# ---- relaxed RHF H2 in 16s4p, gerade orbital; helium uses the same exponents times 4
def sp_basis(f):
    return ([[0, [float(f*0.02*2.3**i), 1.0]] for i in range(16)]
            + [[1, [f*e, 1.0]] for e in (0.04, 0.1, 0.25, 0.7)])
molA, SA, hA, eA = build('H 0 0 0', {'H': sp_basis(1.0)}, 1)
E2_frac = one_orbital_scf(SA, hA, eA, 0.5)[0]
assert abs(E2_frac - 2*E_frac) < 5e-5          # basis-set incompleteness
loc = molA.ao_loc_nr()
parity = np.concatenate([[(-1.0)**molA.bas_angular(b)]*(loc[b+1] - loc[b]) for b in range(molA.nbas)])
Tg = np.vstack([np.eye(len(parity)), np.diag(parity)])
molH, SH, hH, eH = build('He 0 0 0', {'He': sp_basis(4.0)}, 0)
field = 2e-3
zint = molH.intor('int1e_r')[2]
alpha = -2*(one_orbital_scf(SH, hH + field*zint, eH, 1.0)[0]
            - one_orbital_scf(SH, hH, eH, 1.0)[0])/field**2
print(f"16s4p: 2 E_frac = {E2_frac:.6f} Eh, alpha_He = {alpha:.4f} a0^3 (times 4 pi eps0)")
print(f"predicted R^-4 coefficient -2 alpha_He = {-2*alpha:.4f} Eh a0^4")
for R in (10.0, 20.0, 40.0, 60.0):
    _, Sm, h, eri = build(f'H 0 0 0; H 0 0 {R}', {'H': sp_basis(1.0)}, 0)
    E = one_orbital_scf(Sm, h, eri, 1.0, Tg)[0] + 1/R
    rest = E - E2_frac + 1/(2*R)
    print(f"relaxed R = {R:g} a0: E = {E:.6f} Eh, E - 2E_frac + 1/(2R) = {rest:.3e} Eh")
    if R >= 40:
        print(f"  remainder times R^4 = {rest*R**4:.4f} Eh a0^4")
        assert abs(rest*R**4/(-2*alpha) - 1) < 0.02
print(f"relaxed H2 limit E(He)/4 = {E_He/4:.6f} Eh")
print(f"relaxed H2 error at infinite R = {E_He/4 + 1:.6f} Eh = {(E_He/4 + 1)*Eh:.5e} J")
print("verified")
```

Printed output:

```
a0 = 5.291772e-11 m, Eh = 4.359745e-18 J
J symbolic = 5/8 Eh, J by Fourier quadrature = 0.62500000 Eh
unrelaxed error J/4 = 5/32 = 0.156250 Eh = 6.81210e-19 J
24 s Gaussians: E(H) = -0.5000000 Eh, J = 0.625000 Eh
P = [0.0, 0.0, 0.0]: E_HF - E(H) = 0.156250 Eh
  weights of N=0,1,2: 0.250 0.500 0.250; <N(N-1)> = 0.500
P = [0.0, 0.0, 0.5]: E_HF - E(H) = 0.117187 Eh
P = [0.3, -0.4, 0.6]: E_HF - E(H) = 0.060937 Eh
P = [0.0, 0.0, 1.0]: E_HF - E(H) = 0.000000 Eh
P = [1.0, 0.0, 0.0]: E_HF - E(H) = 0.000000 Eh
scaled: zeta = 27/32 = 0.84375, E = -729/2048 = -0.355957 Eh
scaled error = 0.144043 Eh
grid: E(H) = -0.5000000 Eh
grid relaxed: E = -0.357710 Eh, eps = -0.229489 Eh, J = 0.512884 Eh
He RHF: E = -2.861680 Eh, eps = -0.917956 Eh
E(He)/8 = -0.357710 Eh, eps(He)/4 = -0.229489 Eh
relaxed error = 0.142290 Eh = 6.20348e-19 J
relaxation gain = 0.013960 Eh
frozen R = 4 a0: S = 1.893e-01, E_RHF = -0.895359 Eh, limit form = -0.812500 Eh
frozen R = 6 a0: S = 4.710e-02, E_RHF = -0.795136 Eh, limit form = -0.770833 Eh
frozen R = 10 a0: S = 2.013e-03, E_RHF = -0.738630 Eh, limit form = -0.737500 Eh
  j = 0.100000 Eh, k = 0.000501 Eh, (aa|bb) = 0.100000 Eh
  (aa|ab) = 0.000462 Eh, (ab|ab) = 1.14e-06 Eh, K = 0.262501 Eh
  H(gg,gg) = -0.738630 Eh, H(uu,uu) = -0.736364 Eh
  E_CI = -1.000001 Eh, E(a up, b down) = -1.000000 Eh
  occupations per spin g, u = 0.50216, 0.49784
  ionic weight RHF = 0.500, CI = 4.66e-06
  E_HF on CI density matrix = -0.687504 Eh; -1 + J/2 = -0.687500 Eh
  E_RHF - limit form = -0.001130 Eh, 1/(2R) = 0.050000 Eh
  E_RHF - E_CI = 0.261370 Eh = 1.13951e-18 J
frozen R = 20 a0: S = 3.181e-07, E_RHF = -0.712500 Eh, limit form = -0.712500 Eh
frozen H2 error at infinite R, J/2 = 0.312500 Eh = 1.36242e-18 J
16s4p: 2 E_frac = -0.715420 Eh, alpha_He = 1.3191 a0^3 (times 4 pi eps0)
predicted R^-4 coefficient -2 alpha_He = -2.6382 Eh a0^4
relaxed R = 10 a0: E = -0.768077 Eh, E - 2E_frac + 1/(2R) = -2.657e-03 Eh
relaxed R = 20 a0: E = -0.740440 Eh, E - 2E_frac + 1/(2R) = -2.042e-05 Eh
relaxed R = 40 a0: E = -0.727921 Eh, E - 2E_frac + 1/(2R) = -1.031e-06 Eh
  remainder times R^4 = -2.6385 Eh a0^4
relaxed R = 60 a0: E = -0.723753 Eh, E - 2E_frac + 1/(2R) = -2.036e-07 Eh
  remainder times R^4 = -2.6383 Eh a0^4
relaxed H2 limit E(He)/4 = -0.715420 Eh
relaxed H2 error at infinite R = 0.284580 Eh = 1.24070e-18 J
verified
```
